# Why amorphized 4H-SiC loses its polytype on (0001), not (11-20)

### Definitions and conventions

Silicon carbide polytypes are built from the same Si-C bilayers and differ in how these are stacked along the $c$ axis. The lateral position of a layer is A, B or C. A bilayer is given a spin $s=+1$ if it carries the stacking one step forward (A to B, B to C, C to A) and $s=-1$ if it carries it one step back. Two neighbouring bilayers with equal spins are stacked cubically, and two with opposite spins hexagonally. In this notation 3C is $++++$ (its twin is $----$), 4H repeats $++--$, and 6H repeats $+++---$.

The tetrahedra are taken as ideal. With in-plane lattice constant $a$, the bilayer height is $d=a\sqrt{2/3}$ and the bond length is $\ell=3d/4$. For $a=0.308$ nm this gives $d=0.2515$ nm and $\ell=0.1886$ nm. Energies are per Si-C pair.

Implantation has made a surface layer amorphous, and annealing crystallizes it from the undamaged crystal upwards. Three assumptions hold below unless stated otherwise: the amorphous side carries no stacking information, the interface is flat, and a bilayer does not reorient once it is covered.

### What a (0001) interface leaves undecided

Take an interface that ends in Si atoms, each with three bonds to the crystal. The fourth bond points straight up and fixes the site of a C atom. That C atom has one bond in place, and its other three can be arranged in two ways that fit the lattice, related by a 60 degree turn about the vertical bond. One continues the spin below and the other reverses it. On the opposite face Si and C exchange roles, with the same geometry.

To see how different the two choices are, measure distances from a Si atom at the top of the new bilayer.

- Its three C neighbours lie $a/\sqrt3$ away sideways and $d/4$ below. Since $a^2=3d^2/2$, the squared distance is $d^2/2+d^2/16=9d^2/16=\ell^2$. Both choices complete these bonds.
- The nearest Si atoms one layer down lie $a/\sqrt3$ sideways and $d$ below, so the squared distance is $d^2/2+d^2=a^2$. This too is common to both.
- The next C layer is $5d/4$ below. In the hexagonal choice a C atom sits directly underneath, at $5d/4=5\ell/3=0.3144$ nm. In the cubic choice the nearest one is also displaced sideways by $a/\sqrt3$, at $\sqrt{33}\,\ell/3$.

The choices therefore first differ beyond the second neighbours. No bond is broken or strained by the wrong one, and the energy that separates them is small.

### The bulk can prefer 4H while the growing face prefers 3C

A model with couplings between first and second neighbour bilayers captures the competition:

$$E=-J_1\sum_i s_is_{i+1}-J_2\sum_i s_is_{i+2}.$$

Take $J_1>0$ and $J_2<0$. To find the stable bulk stacking, share the energy among triples of successive bilayers, giving half of each first-neighbour term to each of the two triples centred on its members:

$$\varepsilon_i=-\tfrac12J_1\,s_i(s_{i-1}+s_{i+1})-J_2\,s_{i-1}s_{i+1}.$$

If the outer spins are equal, the lowest value is $-J_1-J_2=-J_1+|J_2|$, reached when the middle spin agrees with them. If they are opposite, the first term vanishes and $\varepsilon_i=J_2=-|J_2|$. The second value is lower when $J_1<2|J_2|$. Every triple can then reach it at once by obeying $s_{i+1}=-s_{i-1}$, which is the 4H sequence. In this model

$$E_{\rm 3C}-E_{\rm 4H}=(-J_1-J_2)-J_2=-J_1-2J_2 .$$

During growth the new bilayer $s$ interacts with what lies below it, the top bilayer $s_1$ and the one beneath, $s_2$. The added energy is $-s(J_1s_1+J_2s_2)$. Putting $s=-s_1$ for the hexagonal choice and $s=s_1$ for the cubic one, and subtracting, gives the cubic preference

$$\Delta=E_{\rm hex}-E_{\rm cub}=2(J_1+J_2s_1s_2).$$

Correct 4H growth requires $s=-s_2$. After $+-$ the correct choice is cubic, and it is favoured by $2(J_1-J_2)$. After $++$ the correct choice is hexagonal, but the cubic one is favoured if $J_1+J_2>0$. Hence, in the window

$$|J_2|<J_1<2|J_2|,$$

the bulk is most stable as 4H and yet each new bilayer on a $++$ termination prefers to continue as 3C.

The reason is a missing vote. Inside 4H each bilayer has one first neighbour of each spin, so the two $J_1$ terms cancel and $J_2$ decides. At the growth front the upper neighbour is absent, and the lower one pulls towards cubic stacking without opposition. When the next bilayers arrive, the lower one is already locked in.

Round values in the rough range of calculated SiC stacking energies, chosen to lie inside this window, are $J_1=4$ meV and $J_2=-2.5$ meV. Calculated couplings scatter, and several sets have $J_1<|J_2|$, for which the face has no cubic bias after $++$. They are also bulk values, assumed here to hold at an amorphous interface. Then 3C lies $-4+5=1$ meV above 4H in the bulk, while the cubic preference at the face is $2(4-2.5)=3$ meV after $++$ and $2(4+2.5)=13$ meV after $+-$.

### A small nucleus chooses almost at random

Preferences of a few meV matter through the number of pairs that choose together. Let a new bilayer start as an island of $n$ pairs with free energy

$$G(n)=-ng+c\sqrt n,$$

where $g$ is the gain per pair on crystallization and $c$ measures the cost of the island edge. Setting the derivative to zero gives $c/(2\sqrt n)=g$, so that

$$n^*=\left(\frac{c}{2g}\right)^2,\qquad G^*=-\frac{c^2}{4g}+\frac{c^2}{2g}=\frac{c^2}{4g}.$$

A cubic island gains $g+\Delta/2$ per pair and a hexagonal one $g-\Delta/2$. Their barriers differ by

$$\frac{c^2}{4}\left(\frac1{g-\Delta/2}-\frac1{g+\Delta/2}\right)=\frac{c^2}{4}\,\frac{\Delta}{g^2-\Delta^2/4}\simeq n^*\Delta ,$$

the last step holding for $\Delta\ll 2g$. With equal attempt rates, the probability that the next bilayer is cubic is

$$p=\frac{1}{1+e^{-n^*\Delta/kT}}.$$

For the example take $g=400$ meV and $c=2400$ meV, both model values. Then $n^*=(2400/800)^2=9$ pairs and $G^*=3.6$ eV. At 1273 K, $kT=109.7$ meV. After $+-$ the nucleus prefers cubic stacking by $9\times13=117$ meV, and after $++$ by $9\times3=27$ meV. The corresponding probabilities are

$$p_1=0.744,\qquad p_2=0.561 .$$

At the step where 4H needs a reversal, the interface thus makes the wrong choice slightly more often than the right one.

### How much cubic material results

Follow one column of bilayers, each formed from a single nucleus. A run is a set of successive equal spins, and $L$ is its length. A run of one continues with probability $p_1$ and a longer run with $p_2$, so for $k\ge2$

$$P(L\ge k)=p_1p_2^{\,k-2}.$$

Summing $P(L\ge k)$ over all $k\ge1$ gives the mean length

$$\bar L=1+\frac{p_1}{1-p_2}=1+\frac{0.744}{0.439}=2.7 .$$

The share of bilayers that belong to runs of at least $m$ is the sum of $L\,P(L)$ over $L\ge m$, divided by $\bar L$. That sum equals $mP(L\ge m)+\sum_{k>m}P(L\ge k)$, and therefore

$$f_m=\frac{p_1p_2^{\,m-2}}{\bar L}\left(m+\frac{p_2}{1-p_2}\right).$$

For $m=6$, a cubic slab at least 1.51 nm thick, $f_6=0.20$. A simulated growth of 600,000 bilayers, with the probabilities taken from the full barriers, gives 0.198. Perfect 4H has $\bar L=2$ and $f_6=0$.

The limit of no preference is instructive. With $p_1=p_2=1/2$ the mean run is again 2, but $f_6=7/64$, about 11 per cent. Cubic slabs therefore appear even without a cubic bias, because a random sequence contains long runs. The bias in the example nearly doubles their share.

A correct 4H repeat needs a reversal, a continuation, another reversal and another continuation. Its probability is $[p_1(1-p_2)]^2=0.107$. A 100 nm film has 398 bilayers, or about 99 repeats, and the chance that one column is 4H throughout is about $10^{-97}$.

To keep the stacking over $N$ bilayers, the error probability per bilayer must fall to about $1/N$. For rare errors it is close to $e^{-n^*\Delta/kT}$, where $\Delta$ now stands for a preference for the correct choice. The requirement is

$$\Delta\simeq\frac{kT\ln N}{n^*}=\frac{109.7\times\ln 398}{9}\ {\rm meV}=73\ {\rm meV}$$

per pair, at fixed nucleus size. The available preferences are 3 meV in the wrong direction and 13 meV in the right one. The loss of memory is thus much less sensitive to the couplings than the direction of the bias is.

### When the bias becomes strong or changes sign

The stacking field $J_1+J_2$ is a small difference of two larger numbers. Couplings to further bilayers, vibrational free energy and errors in calculated energies can each shift it by an amount comparable with itself. A shift of $-2$ or $+2$ meV changes $p_2$ to 0.48 or 0.64, with nucleus and temperature held fixed. The cubic bias can vanish or reverse, but with nine pairs the choice remains close to random. These shifts are applied to the growing face alone: in the model with two couplings, a rise of 2 meV in $J_1$ or in $J_2$ would also make 3C the stable bulk form.

Nucleus size matters more. At the same couplings and temperature, 30 pairs give $p_2=0.69$, a mean run of 4.2 bilayers and $f_6=0.45$. With 100 pairs, $p_2=0.94$, the mean run is 17 bilayers and $f_6=0.96$. In this second case $n^*\Delta$ after $++$ is 2.7 times $kT$, and the layer is mostly 3C in twinned slabs. Conditions that enlarge the nucleus thus replace disorder by cubic order, provided that $\Delta$ after $++$ is positive and regrowth remains possible. The second condition is a real limit: since $G^*=n^*g$, a nucleus of 100 pairs keeps the barrier of 3.6 eV only if $g$ is as small as 36 meV. With $g=400$ meV its barrier would be 40 eV, and it would not form. The same limit applies to 30 pairs, which need $g=120$ meV and would face 12 eV at $g=400$ meV.

Separate nuclei in one bilayer can also choose opposite spins and meet at a boundary. The column model does not give the lateral size of the inclusions or the density of such boundaries.

### What a (11-20) interface fixes

Let $x$ point along $[11\bar20]$, $y$ along $[1\bar100]$ and $z$ along the $c$ axis. A single atomic plane at constant $x$ contains atoms of every bilayer. In it the positions A, B and C appear at different places $y=0$, $a/\sqrt3$ and $2a/\sqrt3$, repeating after $\sqrt3a$. The whole stacking sequence can be read along $z$ on the exposed face.

The bonds also pass it on. Each atom has one bond along $z$ and three inclined bonds. The vertical bond and one inclined bond lie within the plane, one inclined bond points back into the crystal, and one points forward. An exposed atom at $\mathbf r$ therefore has three bonds $\mathbf b_1,\mathbf b_2,\mathbf b_3$ in place. The four bond vectors of an ideal tetrahedron add to zero: the horizontal parts cancel by threefold symmetry, and the vertical parts are $3d/4$ and three times $-d/4$, up to a common sign. The missing neighbour must therefore sit at

$$\mathbf r_{\rm new}=\mathbf r-(\mathbf b_1+\mathbf b_2+\mathbf b_3).$$

Each atom of the next plane has one backward bond, so each of its sites is specified once. When that plane is filled, its atoms again have three bonds, and the argument repeats.

Applied numerically to seeds of 3C, 4H and 6H, this rule reproduces eight further planes of the same polytype. It does the same for a seed with an irregular sequence of twelve bilayers. The interface thus has no preference for 4H as such: it copies the sequence it is given, including stacking faults.

### The price of a wrong bilayer on (11-20)

A region of 3C growing on this face would have to join 4H side by side. The 3C sequence repeats after three bilayers and 4H after four. Over twelve bilayers each position in the 4H repeat meets each of A, B and C once, so one third of the bilayers agree and two thirds do not. This holds for every starting phase of 3C and for both twins.

Where a bilayer disagrees, its new part is displaced relative to its old part by $b=a/\sqrt3=0.178$ nm. If the bilayers above are displaced with it, the edge of the wrong strip is a partial dislocation. A bilayer can be displaced alone only where its two neighbours occupy the same lateral position; the edge is then a pair of opposite partials a distance $d$ apart. Their strain fields cancel far away, but because $d$ is comparable with the size of a dislocation core, the energy is of the same order as that of one partial with a logarithm near one. The single partial serves for the estimate. The edge runs along $y$, and one of the equivalent displacements is parallel to it, which makes the partial a screw. Around a screw the displacement is $b\theta/2\pi$, the shear strain at distance $r$ is $b/2\pi r$, and the elastic energy per length is

$$\int_{r_0}^{R}\frac{\mu}{2}\left(\frac{b}{2\pi r}\right)^2 2\pi r\,dr=\frac{\mu b^2}{4\pi}\ln\frac R{r_0}.$$

With a rough shear modulus $\mu=190$ GPa and the logarithm set to one, this is 2.98 eV/nm. The shortest edge considered is one repeat along $y$, $\sqrt3a=0.533$ nm, and costs $2.98\times0.533=1.59$ eV. If attachment is reversible enough for Boltzmann odds to apply, the odds of this error are $e^{-1590/109.7}=5\times10^{-7}$. There are 649 planes in 100 nm, so one such row collects $3\times10^{-4}$ errors on average.

This is an estimate of order of magnitude. It leaves out the reconstruction of the dislocation core and the two ends of so short an edge, and displacements in neighbouring bilayers can partly cancel each other's strain. One error per row would be expected at a cost of $kT\ln649=0.71$ eV, a factor of 2.2 below the estimate. That margin is no larger than the freedom in the logarithm. For the pair of partials the energy per length is $(\mu b^2/2\pi)\ln(d/r_0)$, which gives 1.1 to 3.3 eV for $r_0$ between $b$ and $b/2$, and the nearby amorphous side can screen the strain field and lower the cost further. The error count is therefore uncertain by several orders of magnitude. Nor is the predicted layer free of faults. A strip of one bilayer 1 µm wide contains about 1900 rows, and so about 0.6 short errors through the film. A square micrometre of the face holds about 4000 such strips, and so about 2400 errors, or $2\times10^{11}$ per cm$^2$, some 20 nm apart. The polytype survives in nearly every row, but at this cost the layer is far from free of defects. A longer wrong edge costs proportionally more. A 3C inclusion displaces two thirds of its bilayers, and because neighbouring bilayers can share a displacement, this takes one partial for every two bilayers.

The contrast between the faces is one of energy scale. The smallest error on $(11\bar20)$ costs of the order of an electronvolt in this estimate, whereas a whole critical nucleus on (0001) decides on 0.03 to 0.12 eV.

### Competition with random nucleation

Templating also requires the front to arrive before crystals form inside the amorphous layer. Let the front move at speed $v$ through thickness $h$, and let random nuclei appear at a rate $I$ per volume and time, both constant. The amorphous thickness left at time $t$ is $h-vt$, so the expected number of random nuclei per area is

$$\int_0^{h/v}I\,(h-vt)\,dt=\frac{Ih^2}{2v}.$$

Halving the amorphous thickness reduces this number fourfold at fixed $I$ and $v$. If nucleation has the higher activation energy, $I/v$ rises with temperature and a cooler regrowth step is cleaner; if it has the lower one, the reverse holds.

### The model beside real layers

Regrowth of amorphized SiC becomes appreciable at very roughly 1100 to 1300 K, so the example's 1273 K is a realistic regrowth temperature. Dopant activation uses hotter anneals, often near 1900 to 2000 K. Mixed layers with 3C on (0001) and recovery of the original polytype on $(11\bar20)$ are the known experimental pattern; the probabilities above are model results, not measured fractions, and the agreement in pattern does not show that this mechanism is the one that produces 3C in a given layer. The gain $g$ and edge coefficient $c$ are the least certain inputs, and the comparison of 9 with 100 pairs shows how strongly the cubic share depends on the nucleus size they set. Real interfaces are also rough and chemically disordered. Disorder that masks the stacking energies moves $f_6$ towards the random value of 11 per cent, while side facets can transmit the sequence locally.

### What to do about it

**Avoid a continuous amorphous layer on (0001).** Implanting into a heated wafer, commonly at several hundred degrees Celsius, lets damage anneal during the implant. If the lattice stays crystalline, its stacking need not be chosen again. The dose and dose rate must remain below the amorphization threshold at that temperature.

**Do not count on a hotter anneal to restore 4H.** With the same nucleus, regrowth at 1973 K gives $p_2=0.54$, still close to random. A rapid anneal may not even set the regrowth temperature, since the layer can crystallize during the ramp. Once 3C has formed, complete conversion to 4H gains only 1 meV per pair in this model, and a conversion that starts with one bilayer is at first uphill: reversing a single bilayer inside 3C changes the sign of two first-neighbour and two second-neighbour terms and costs $4(J_1+J_2)=6$ meV per pair of that bilayer. Only when an adjacent bilayer is reversed too does the total fall below zero, to $4J_1+8J_2=-4$ meV. Whole bilayers must also be displaced.

**Do not assume that a miscut is sufficient.** Steps expose the stacking sideways, as a $(11\bar20)$ face does. At 4 degrees, single-bilayer steps are $d/\tan4^\circ=3.6$ nm apart. A critical nucleus of 9 pairs, each occupying $\sqrt3a^2/2$, has a diameter of 0.97 nm and fits on the terrace. The miscut helps if steps cross the terraces before new islands form there.

**If amorphization cannot be avoided, a $(11\bar20)$ surface is the better template.** This holds when the crystal beneath is free of faults, the amorphous layer is thin enough for the front to outrun random nucleation, and the device can use that orientation. Residual damage at the original interface deserves particular attention, because the mechanism that preserves 4H preserves its faults as well.
